# Merz's Switching Law from a Cylindrical Domain Spanning a Ferroelectric Film: verification in Python

```python
# Result under test: a reversed cylinder spanning a ferroelectric film has
# critical energy U* = pi s^2 d/(2 P E), so that the nucleation time follows
# t ~ E^(-3/2) exp(Ea/E), with Ea = pi s^2 d/(2 P k T).
# s: wall energy per area, d: film thickness, P: polarization magnitude,
# E: field opposing the old polarization, k T: thermal energy,
# b = U*/(k T), x = radius/critical radius. All calculations are in SI units.
import numpy as np
from scipy.constants import k, e, epsilon_0
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar, brentq

nm, MVcm = 1e-9, 1e8
thickness = 10 * nm
polarization = 0.20
wall_energy = 0.010
temperature = 300.0
hot_temperature = 358.0
fields = np.array([1.0, 1.5, 2.0]) * MVcm
wall_speed_ref = 100.0            # at 1 MV/cm, round model input
friction = 2 * polarization * MVcm / wall_speed_ref
cell = 0.5 * nm
grain_radius = 10 * nm
film_permittivity = 30.0
screening = 0.01 * nm             # electrode voltage drop = charge*length/eps0
breakdown = 4 * MVcm              # rough size


def critical_radius(E, s=wall_energy, P=polarization):
    return s / (2 * P * E)


def critical_energy(E, s=wall_energy, P=polarization, d=thickness):
    return np.pi * s**2 * d / (2 * P * E)


def activation_field(T):
    return np.pi * wall_energy**2 * thickness / (2 * polarization * k * T)


def energy_from_states(r, E, s, P, d):
    """Energy of a disc region with reversed core minus the unreversed one."""
    outer = 40 * critical_radius(E, s, P)

    def field_energy(p, lo, hi):
        return quad(lambda q: -p * E * 2 * np.pi * q * d / nm**3,
                    lo, hi)[0] * nm**3
    after = field_energy(P, 0, r) + field_energy(-P, r, outer)
    before = field_energy(-P, 0, outer)
    return after - before + 2 * np.pi * r * d * s


# Critical radius and energy from direct maximization, for varied parameters
for E, s, P, d in [(1e8, .01, .2, 1e-8), (2e8, .01, .2, 1e-8),
                   (1e8, .02, .2, 1e-8), (1e8, .01, .3, 2e-8)]:
    scale = s * d * nm
    top = minimize_scalar(
        lambda r: -energy_from_states(r * nm, E, s, P, d) / scale,
        bounds=(0.001, 2.0), method="bounded", options={"xatol": 1e-9})
    assert abs(top.x * nm / critical_radius(E, s, P) - 1) < 1e-4
    assert abs(-top.fun * scale / critical_energy(E, s, P, d) - 1) < 1e-6


def scaled_time(b):
    """Mean passage time from x=0 to x=2 by double quadrature."""
    x = np.linspace(0, 2, 40001)
    u = b * (2 * x - x**2)
    inner = cumulative_trapezoid(np.exp(-u), x, initial=0)
    return trapezoid(x * np.exp(u) * inner, x)


def chain_time(b, n=800):
    """Same time from a hopping chain: linear solution, no double integral."""
    h = 2 / n
    x = (np.arange(n) + 0.5) * h
    face = np.arange(n + 1) * h
    weight = np.exp(-b * (2 * x - x**2))
    link = np.zeros(n + 1)
    link[1:] = np.exp(-b * (2 * face[1:] - face[1:]**2)) / face[1:] / h**2
    link[n] *= 2
    bands = np.zeros((3, n))
    bands[0, 1:] = -link[1:n]
    bands[1] = link[:-1] + link[1:]
    bands[2, :-1] = -link[1:n]
    return solve_banded((1, 1), bands, weight)[0]


for b in (6.0, 10.0):
    assert abs(chain_time(b) / scaled_time(b) - 1) < 1e-3


def large_barrier_time(b):
    return np.sqrt(np.pi) * np.exp(b) / (2 * b**1.5)


# Remaining error must shrink as the third power of 1/b
for b in (20.0, 30.0, 40.0):
    excess = scaled_time(b) / large_barrier_time(b) - 1
    assert abs(excess - 1 / (2 * b) - 3 / (4 * b**2)) < 3 / b**3


def time_unit(E, T):
    return 2 * np.pi * thickness * friction * critical_radius(E)**3 / (k * T)


def waiting_time(E, T=temperature):
    return time_unit(E, T) * scaled_time(critical_energy(E) / (k * T))


Ea = activation_field(temperature)
step = 0.01 / MVcm
inverse = 1 / fields[0]
local_slope = (np.log(waiting_time(1 / (inverse + step)))
               - np.log(waiting_time(1 / (inverse - step)))) / (2 * step)
# Tolerance covers the neglected 1/b correction, far below the 3E/2 term
assert abs(local_slope - Ea - 1.5 * fields[0]) < 0.05 * MVcm
times = np.array([waiting_time(E) for E in fields])
apparent = np.log(times[0] / times[-1]) / (1 / fields[0] - 1 / fields[-1])

# A radius of 1 nm at 1 MV/cm: wall energy and barrier it implies
radius_wanted = 1 * nm
wall_needed = brentq(lambda s: critical_radius(MVcm, s) / nm - 1, 1e-4, 1)
barrier_needed = critical_energy(MVcm, wall_needed)
relation = 2 * np.pi * polarization * MVcm * thickness * radius_wanted**2
assert abs(barrier_needed / relation - 1) < 1e-9

# Lattice of square columns: grow a compact cluster and count exposed faces
cluster, faces = {(0, 0)}, [4]


def neighbours(site):
    i, j = site
    return [(i + 1, j), (i - 1, j), (i, j + 1), (i, j - 1)]


for _ in range(15):
    rim = sorted({q for p in cluster for q in neighbours(p)} - cluster)
    cluster.add(max(rim, key=lambda q: sum(p in cluster
                                           for p in neighbours(q))))
    faces.append(sum(q not in cluster for p in cluster
                     for q in neighbours(p)))
column_energy = []
for E in fields:
    path = (np.array(faces) * cell * thickness * wall_energy
            - np.arange(1, 17) * 2 * polarization * E * cell**2 * thickness)
    assert path.max() <= path[0] + 1e-9 * e
    column_energy.append(path[0])

# Spherical nucleus without stray field, and its electrostatic cost
drive = 2 * polarization * MVcm
sphere = minimize_scalar(
    lambda R: -(4 * np.pi * (R * nm)**2 * wall_energy
                - 4 * np.pi / 3 * (R * nm)**3 * drive) / e,
    bounds=(0.01, 2), method="bounded", options={"xatol": 1e-9})
sphere_barrier = -sphere.fun * e
assert abs(sphere_barrier / (16 * np.pi * wall_energy**3
                            / (3 * drive**2)) - 1) < 1e-6
ratio = sphere_barrier / critical_energy(MVcm)
assert abs(ratio / (16 * critical_radius(MVcm) / (3 * thickness)) - 1) < 1e-6
eps = film_permittivity * epsilon_0
jump = 2 * polarization
# Field at the centre from surface charge, then field energy of all space
centre = quad(lambda a: jump * np.cos(a)**2 * np.sin(a) / (2 * eps),
              0, np.pi)[0]
inside = 0.5 * eps * centre**2 * 4 * np.pi / 3
outside = quad(lambda r: 4 * np.pi * eps * centre**2 / r**4, 1, np.inf)[0]
cost_density = (inside + outside) / (4 * np.pi / 3)
sphere_field = cost_density / (2 * polarization)
assert abs(sphere_field / (polarization / (3 * eps)) - 1) < 1e-6


# Imperfect screening: voltage balance and charge balance solved together
def local_field(E, length):
    matrix = [[thickness, 2 * length / epsilon_0], [eps, -1.0]]
    return np.linalg.solve(matrix, [E * thickness, polarization])[0]


screened = local_field(MVcm, screening)
formula = ((MVcm + 2 * screening * polarization / (epsilon_0 * thickness))
           / (1 + 2 * film_permittivity * screening / thickness))
assert abs(screened / formula - 1) < 1e-9
length_ten = brentq(lambda q: local_field(MVcm, q * nm) / MVcm - 1.1,
                    0, 0.1) * nm

print(f"Film thickness: {thickness/nm:.1f} nm")
print(f"Polarization: {polarization*100:.1f} uC/cm2")
print(f"Wall energy: {wall_energy*1000:.1f} mJ/m2")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {k*temperature/e:.5f} eV")
print(f"Wall speed at 1 MV/cm: {wall_speed_ref:.0f} m/s")
print(f"Wall friction: {friction:.2e} Pa s/m")
print(f"Activation field Ea: {Ea/MVcm:.2f} MV/cm")
print(f"Activation field Ea, SI: {Ea:.3e} V/m")
for E, t, column in zip(fields, times, column_energy):
    b = critical_energy(E) / (k * temperature)
    tag = f"[{E/MVcm:.1f} MV/cm]"
    approx = time_unit(E, temperature) * large_barrier_time(b)
    growth = grain_radius / (2 * polarization * E / friction)
    print(f"{tag} critical radius: {critical_radius(E)/nm:.4f} nm")
    print(f"{tag} barrier: {critical_energy(E)/e:.4f} eV")
    print(f"{tag} barrier/kT: {b:.3f}")
    print(f"{tag} waiting time, integral: {t:.3e} s")
    print(f"{tag} waiting time, large b: {approx:.3e} s")
    print(f"{tag} grain crossing time: {growth:.2e} s")
    print(f"{tag} one-column energy: {round(column/e, 3)+0.0:.3f} eV")
print(f"Local Merz slope at 1 MV/cm: {local_slope/MVcm:.2f} MV/cm")
print(f"Ea + 3E/2 at 1 MV/cm: {(Ea+1.5*MVcm)/MVcm:.2f} MV/cm")
print(f"Two-field apparent Ea (1, 2 MV/cm): {apparent/MVcm:.2f} MV/cm")
print(f"Apparent Ea / true Ea: {apparent/Ea:.3f}")
print(f"Lattice column width: {cell/nm:.2f} nm")
print(f"Grain radius: {grain_radius/nm:.1f} nm")
print(f"Wall energy for r*=1 nm, 1 MV/cm: {wall_needed*1000:.1f} mJ/m2")
print(f"Barrier for r*=1 nm, 1 MV/cm: {barrier_needed/e:.2f} eV")
print(f"That barrier/kT: {barrier_needed/(k*temperature):.0f}")
print(f"Film relative permittivity: {film_permittivity:.0f}")
print(f"Sphere barrier, no stray field, 1 MV/cm: {sphere_barrier/e:.4f} eV")
print(f"Sphere/cylinder barrier ratio: {ratio:.3f}")
print(f"Field to offset sphere charge: {sphere_field/MVcm:.2f} MV/cm")
print(f"Electrode screening length: {screening/nm:.3f} nm")
print(f"Local field at nominal 1 MV/cm: {screened/MVcm:.3f} MV/cm")
print(f"Barrier/kT in that local field, no end charges: {Ea/screened:.2f}")
print(f"Screening length for +10% field: {length_ten/nm:.4f} nm")
print(f"Hot temperature: {hot_temperature:.0f} K")
print(f"Ea when hot: {activation_field(hot_temperature)/MVcm:.2f} MV/cm")
print(f"Hot waiting time, 1 MV/cm: {waiting_time(MVcm,hot_temperature):.3e} s")
print(f"Rough breakdown field: {breakdown/MVcm:.0f} MV/cm")
print(f"Barrier/kT at breakdown field: {Ea/breakdown:.2f}")
print("OK")
```

Running it gives:

```
Film thickness: 10.0 nm
Polarization: 20.0 uC/cm2
Wall energy: 10.0 mJ/m2
Temperature: 300 K
Thermal energy: 0.02585 eV
Wall speed at 1 MV/cm: 100 m/s
Wall friction: 4.00e+05 Pa s/m
Activation field Ea: 18.96 MV/cm
Activation field Ea, SI: 1.896e+09 V/m
[1.0 MV/cm] critical radius: 0.2500 nm
[1.0 MV/cm] barrier: 0.4902 eV
[1.0 MV/cm] barrier/kT: 18.962
[1.0 MV/cm] waiting time, integral: 1.799e-04 s
[1.0 MV/cm] waiting time, large b: 1.749e-04 s
[1.0 MV/cm] grain crossing time: 1.00e-10 s
[1.0 MV/cm] one-column energy: 0.624 eV
[1.5 MV/cm] critical radius: 0.1667 nm
[1.5 MV/cm] barrier: 0.3268 eV
[1.5 MV/cm] barrier/kT: 12.641
[1.5 MV/cm] waiting time, integral: 1.790e-07 s
[1.5 MV/cm] waiting time, large b: 1.712e-07 s
[1.5 MV/cm] grain crossing time: 6.67e-11 s
[1.5 MV/cm] one-column energy: 0.312 eV
[2.0 MV/cm] critical radius: 0.1250 nm
[2.0 MV/cm] barrier: 0.2451 eV
[2.0 MV/cm] barrier/kT: 9.481
[2.0 MV/cm] waiting time, integral: 5.024e-09 s
[2.0 MV/cm] waiting time, large b: 4.716e-09 s
[2.0 MV/cm] grain crossing time: 5.00e-11 s
[2.0 MV/cm] one-column energy: 0.000 eV
Local Merz slope at 1 MV/cm: 20.43 MV/cm
Ea + 3E/2 at 1 MV/cm: 20.46 MV/cm
Two-field apparent Ea (1, 2 MV/cm): 20.97 MV/cm
Apparent Ea / true Ea: 1.106
Lattice column width: 0.50 nm
Grain radius: 10.0 nm
Wall energy for r*=1 nm, 1 MV/cm: 40.0 mJ/m2
Barrier for r*=1 nm, 1 MV/cm: 7.84 eV
That barrier/kT: 303
Film relative permittivity: 30
Sphere barrier, no stray field, 1 MV/cm: 0.0654 eV
Sphere/cylinder barrier ratio: 0.133
Field to offset sphere charge: 2.51 MV/cm
Electrode screening length: 0.010 nm
Local field at nominal 1 MV/cm: 1.370 MV/cm
Barrier/kT in that local field, no end charges: 13.85
Screening length for +10% field: 0.0026 nm
Hot temperature: 358 K
Ea when hot: 15.89 MV/cm
Hot waiting time, 1 MV/cm: 9.159e-06 s
Rough breakdown field: 4 MV/cm
Barrier/kT at breakdown field: 4.74
OK
```
